**Coplanar lines on an air–dielectric boundary: a test of (1+k)/2**

For zero-thickness lines on the flat boundary between air and a dielectric of relative permittivity k, every element of the capacitance matrix C is (1+k)/2 times its all-air value. The program solves the two-dielectric problem by finite volumes, without using this result. It asserts the ratio for three unequal lines at k = 4 and for two irregular sets of four lines at k = 2.2 and 12, and compares two equal strips with the elliptic-integral formula, from which they differ by 0.23 %. It also asserts that the potential is unchanged by the dielectric, that no flux crosses the boundary in the gaps, and that the air side holds the share 1/(1+k) of charge and energy. On a grid without mirror symmetry the middle-line ratio is 2.4990 instead of 2.5. The output then shows how the ratio moves when the ideal conditions fail: 1.668 for 40 nm lines standing in air and 3.304 for the same lines sunk flush. Lines sunk to half their height, or thin lines midway between two ground planes, give 2.50000. Where mirror symmetry is missing, the grid error of these ratios can reach several thousandths, which is as large as the shift printed for the dielectric cap; that output shows only that the cap's effect is small.

## Numerical verification

```python
"""
Result under test: for zero-thickness coplanar lines on the flat boundary between
air (y > 0) and a dielectric of relative permittivity k (y < 0), the capacitance
matrix per length is (1+k)/2 times the matrix with air everywhere.

Method: finite-volume solution of div(eps grad phi) = 0 in a large box whose outer
walls pass no flux. Lengths are in nm. C[i,j] is the charge per length on conductor i
when conductor j is at 1 V and the others at 0 V. The solver never uses the result.
k_eff is C[1,1] of the middle line divided by its value with all dielectric
replaced by air in the same conductor geometry.
"""
import numpy as np
from scipy import constants as const
from scipy.sparse import coo_matrix
from scipy.sparse.linalg import splu
from scipy.special import ellipk

TOL = 1e-6                           # nm, for matching grid nodes to surfaces
AF_PER_UM = const.epsilon_0 * 1e12   # vacuum permittivity in aF/um


def tail(growth, first=0.05, reach=5000.0):
    """Distances of nodes whose steps grow geometrically away from a surface."""
    count = int(np.ceil(np.log(1 + reach * (growth - 1) / first) / np.log(growth)))
    return first * (growth ** np.arange(1, count + 1) - 1) / (growth - 1)


def axis(marks, n, growth_low, growth_high):
    """Nodes crowded at every mark, with long tails on both sides."""
    parts = [marks[0] - tail(growth_low)[::-1]]
    for a, b in zip(marks[:-1], marks[1:]):
        parts.append(a + (b - a) * (1 - np.cos(np.pi * np.arange(n) / n)) / 2)
    parts += [[marks[-1]], marks[-1] + tail(growth_high)]
    return np.concatenate(parts)


def assemble(x, y, eps_row):
    """Flux balance matrix; eps_row is the permittivity of each layer of cells."""
    hx, hy = np.diff(x), np.diff(y)
    number = np.arange(len(x) * len(y)).reshape(len(x), len(y))
    side, width = np.zeros(len(y)), np.zeros(len(x))
    side[:-1] += eps_row * hy / 2
    side[1:] += eps_row * hy / 2
    width[:-1] += hx / 2
    width[1:] += hx / 2
    g = np.concatenate([(side[None, :] / hx[:, None]).ravel(),
                        (width[:, None] * (eps_row / hy)[None, :]).ravel()])
    a = np.concatenate([number[:-1].ravel(), number[:, :-1].ravel()])
    b = np.concatenate([number[1:].ravel(), number[:, 1:].ravel()])
    rows, cols = np.concatenate([a, b, a, b]), np.concatenate([a, b, b, a])
    return coo_matrix((np.concatenate([g, g, -g, -g]), (rows, cols)),
                      shape=(number.size, number.size)).tocsr()


def solve(lines, eps_of_y, low=0.0, high=0.0, planes=(), marks=(),
          growth=(1.2, 1.2), n=20):
    """Capacitance matrix in aF/um and the fields; lines fill low <= y <= high."""
    x = axis([edge for line in lines for edge in line], n, growth[0], growth[0])
    y = axis(sorted({0.0, low, high, *planes, *marks}), n, *growth)
    middle = (y[1:] + y[:-1]) / 2
    eps_row = np.array([eps_of_y(m) for m in middle])
    matrix = assemble(x, y, eps_row)
    X, Y = [grid.ravel() for grid in np.meshgrid(x, y, indexing="ij")]
    bodies = [(X > a - TOL) & (X < b + TOL) & (Y > low - TOL) & (Y < high + TOL)
              for a, b in lines]
    bodies += [abs(Y - p) < TOL for p in planes]
    unit = np.array(bodies, dtype=float).T
    free = unit.sum(axis=1) == 0
    phi = unit.copy()
    factor = splu(matrix[free][:, free].tocsc(), permc_spec="MMD_AT_PLUS_A",
                  diag_pivot_thresh=0.0, options={"SymmetricMode": True})
    phi[free] = factor.solve(-(matrix[free] @ unit))
    C = unit.T @ (matrix @ phi) * AF_PER_UM
    return C, dict(x=x, y=y, Y=Y, phi=phi, unit=unit, free=free,
                   upper=assemble(x, y, np.where(middle > 0, eps_row, 0.0)))


def air(y):
    return 1.0


def half_filled(k):
    return lambda y: k if y < 0 else 1.0


def gap_flux(C, f):
    """Summed |flux| through the open boundary / charge of the middle line."""
    flux = f["upper"] @ f["phi"][:, 1] * AF_PER_UM
    return np.abs(flux[f["free"] & (abs(f["Y"]) < TOL)]).sum() / C[1, 1]


# ---------- worked example: input ----------
k = 4.0
widths, gaps = [30.0, 20.0, 50.0], [25.0, 40.0]
lines, start = [], 0.0
for w, s in zip(widths, gaps + [0.0]):
    lines.append((start, start + w))
    start += w + s
span = lines[-1][1]
expected = (1 + k) / 2
fine = dict(growth=(1.12, 1.12), n=40)

# ---------- solver against the elliptic-integral result for two equal strips ----------
w2, s2 = 30.0, 25.0
C_pair, _ = solve([(0.0, w2), (w2 + s2, 2 * w2 + s2)], half_filled(k), **fine)
modulus = s2 / (s2 + 2 * w2)
C_ellip = expected * AF_PER_UM * ellipk(1 - modulus**2) / ellipk(modulus**2)
assert abs(C_pair[0, 0] / C_ellip - 1) < 0.01      # grid error below one percent

# ---------- three unequal lines ----------
C_air, f_air = solve(lines, air, **fine)
C_k, f_k = solve(lines, half_filled(k), **fine)
scale = C_k[1, 1]
assert np.allclose(C_k, expected * C_air, rtol=0, atol=1e-6 * scale)
assert np.abs(C_k.sum(axis=1)).max() < 1e-5 * scale
phi_change = np.abs(f_k["phi"] - f_air["phi"]).max()
assert phi_change < 1e-6
flux_thin = gap_flux(C_k, f_k)
assert flux_thin < 1e-5
phi_mid = f_k["phi"][:, 1]
upper_flux = f_k["upper"] @ phi_mid * AF_PER_UM
air_charge = (f_k["unit"][:, 1] @ upper_flux) / C_k[1, 1]
air_energy = (phi_mid @ upper_flux) / C_k[1, 1]
assert abs(air_charge - 1 / (1 + k)) < 1e-5
assert abs(air_energy - 1 / (1 + k)) < 1e-5

# A grid that differs above and below has no built-in mirror symmetry.
uneven = dict(growth=(1.12, 1.2), n=24)
C_u1, _ = solve(lines, air, **uneven)
C_uk, _ = solve(lines, half_filled(k), **uneven)
k_uneven = C_uk[1, 1] / C_u1[1, 1]
assert np.abs(C_uk - expected * C_u1).max() < 5e-3 * C_uk[1, 1]  # grid error

# ---------- irregular sets of four lines, other permittivities ----------
rng = np.random.default_rng(7)
random_ratios = []
for k_test in (2.2, 12.0):
    edges = np.cumsum(rng.uniform(5.0, 80.0, 8))
    some = [(edges[i], edges[i + 1]) for i in range(0, 8, 2)]
    R1, _ = solve(some, air)
    Rk, _ = solve(some, half_filled(k_test))
    assert np.allclose(Rk, (1 + k_test) / 2 * R1, rtol=0, atol=1e-6 * Rk.max())
    random_ratios.append((k_test, Rk[1, 1] / R1[1, 1]))


# ---------- what the ideal model leaves out ----------
def k_eff(eps_of_y, **geometry):
    top, fields = solve(lines, eps_of_y, **geometry)
    bottom, _ = solve(lines, air, **geometry)
    together = top[:3, :3].sum() / bottom[:3, :3].sum() if "planes" in geometry else None
    return top[1, 1] / bottom[1, 1], together, gap_flux(top, fields)


thick, depth, cap = 40.0, 60.0, 60.0


def capped(y):
    return k if (y < 0 or y > cap) else 1.0


standing = {t: k_eff(half_filled(k), high=t) for t in (2.0, 10.0, thick)}
sunk = k_eff(half_filled(k), low=-thick)[0]
half_sunk = k_eff(half_filled(k), low=-thick / 2, high=thick / 2)[0]
plane, plane_together, _ = k_eff(half_filled(k), planes=(-depth,))
two_planes = k_eff(half_filled(k), planes=(-depth, depth))[0]
with_cap = k_eff(capped, marks=(cap,))[0]
combined = k_eff(capped, high=thick, planes=(-depth,), marks=(cap,))[0]

assert expected > standing[2.0][0] > standing[10.0][0] > standing[thick][0] > 1
assert standing[thick][2] > 1e-2                  # flux now crosses the boundary
assert expected < sunk < k
assert expected < plane < plane_together < k
assert expected < with_cap < k
assert abs(half_sunk - expected) < 1e-5           # mirror symmetry restored
assert abs(two_planes - expected) < 1e-5

voltage, barrier, frequency = 0.7, 3.0, 50e9      # V, eV, Hz
mean_field = voltage / gaps[0] * 10               # V/nm to MV/cm
row = np.argmin(abs(f_k["y"]))
along = phi_mid.reshape(len(f_k["x"]), -1)[:, row]
edge_drop = 1 - np.interp(lines[1][0] - 1.0, f_k["x"], along)
edge_field = voltage * edge_drop * 10             # mean over the 1 nm at the edge
kappa = np.sqrt(2 * const.m_e * (barrier - voltage / 2) * const.e) / const.hbar
tunnel_exponent = 2 * kappa * gaps[0] * 1e-9
phase = 2 * np.pi * frequency * np.sqrt(k) * span * 1e-9 / const.c
assert edge_field > mean_field and tunnel_exponent > 50 and phase < 0.01

# ---------- output ----------
print(f"dielectric k = {k:.1f};  (1+k)/2 = {expected:.4f}")
print(f"series value 2k/(1+k), for contrast = {2 * k / (1 + k):.4f}")
print("line widths (nm):", widths, " gaps (nm):", gaps)
print(f"total span = {span:.0f} nm")
print(f"two strips {w2:.0f} nm wide, gap {s2:.0f} nm, with dielectric:")
print(f"  C solver   = {C_pair[0, 0]:.3f} aF/um")
print(f"  C elliptic = {C_ellip:.3f} aF/um")
print(f"  difference = {100 * (C_pair[0, 0] / C_ellip - 1):.2f} %")
print("three lines, C all air (aF/um):")
for r in C_air:
    print("  " + "  ".join(f"{v:9.3f}" for v in r))
print("three lines, C air over dielectric (aF/um):")
for r in C_k:
    print("  " + "  ".join(f"{v:9.3f}" for v in r))
print("element-by-element ratio:")
for r in C_k / C_air:
    print("  " + "  ".join(f"{v:9.5f}" for v in r))
print(f"middle-line ratio on uneven grid = {k_uneven:.4f}")
print(f"largest potential change at 1 V = {phi_change:.1e} V")
print(f"gap flux / line charge, thin lines = {flux_thin:.1e}")
print(f"air-side share of middle-line charge = {air_charge:.4f}")
print(f"air-side share of field energy = {air_energy:.4f}")
for k_test, ratio in random_ratios:
    print(f"four irregular lines, k = {k_test:.1f}: ratio = {ratio:.5f}")
print("k_eff of middle line when the ideal conditions fail:")
for t, (value, _, _) in standing.items():
    print(f"  standing in air, thickness {t:.0f} nm: {value:.3f}")
print(f"  gap flux / line charge at {thick:.0f} nm: {standing[thick][2]:.3f}")
print(f"  sunk flush, thickness {thick:.0f} nm: {sunk:.3f}")
print(f"  sunk to half of {thick:.0f} nm: {half_sunk:.5f}")
print(f"  ground plane {depth:.0f} nm below: {plane:.3f}")
print(f"  same, all three lines driven together: {plane_together:.3f}")
print(f"  ground planes {depth:.0f} nm above and below: {two_planes:.5f}")
print(f"  dielectric cap from {cap:.0f} nm up: {with_cap:.3f}")
print(f"  standing {thick:.0f} nm + plane below + cap: {combined:.3f}")
print(f"voltage = {voltage:.1f} V; mean field in {gaps[0]:.0f} nm gap = {mean_field:.2f} MV/cm")
print(f"mean field over 1 nm at left edge of middle line = {edge_field:.2f} MV/cm")
print(f"tunnelling exponent, {barrier:.0f} eV barrier, free-electron mass = {tunnel_exponent:.0f}")
print(f"phase across span at {frequency / 1e9:.0f} GHz = {phase:.1e} rad")
print("done: every assertion held")
```

It prints:

```
dielectric k = 4.0;  (1+k)/2 = 2.5000
series value 2k/(1+k), for contrast = 1.6000
line widths (nm): [30.0, 20.0, 50.0]  gaps (nm): [25.0, 40.0]
total span = 165 nm
two strips 30 nm wide, gap 25 nm, with dielectric:
  C solver   = 36.549 aF/um
  C elliptic = 36.465 aF/um
  difference = 0.23 %
three lines, C all air (aF/um):
     16.485    -10.048     -6.438
    -10.048     18.967     -8.920
     -6.438     -8.920     15.357
three lines, C air over dielectric (aF/um):
     41.213    -25.119    -16.094
    -25.119     47.418    -22.299
    -16.094    -22.299     38.393
element-by-element ratio:
    2.50000    2.50000    2.50000
    2.50000    2.50000    2.50000
    2.50000    2.50000    2.50000
middle-line ratio on uneven grid = 2.4990
largest potential change at 1 V = 1.3e-11 V
gap flux / line charge, thin lines = 1.9e-12
air-side share of middle-line charge = 0.2000
air-side share of field energy = 0.2000
four irregular lines, k = 2.2: ratio = 1.60000
four irregular lines, k = 12.0: ratio = 6.50000
k_eff of middle line when the ideal conditions fail:
  standing in air, thickness 2 nm: 2.383
  standing in air, thickness 10 nm: 2.116
  standing in air, thickness 40 nm: 1.668
  gap flux / line charge at 40 nm: 0.166
  sunk flush, thickness 40 nm: 3.304
  sunk to half of 40 nm: 2.50000
  ground plane 60 nm below: 2.596
  same, all three lines driven together: 3.112
  ground planes 60 nm above and below: 2.50000
  dielectric cap from 60 nm up: 2.504
  standing 40 nm + plane below + cap: 1.832
voltage = 0.7 V; mean field in 25 nm gap = 0.28 MV/cm
mean field over 1 nm at left edge of middle line = 1.12 MV/cm
tunnelling exponent, 3 eV barrier, free-electron mass = 417
phase across span at 50 GHz = 3.5e-04 rad
done: every assertion held
```
